# Time-Reversal Suppression of Phonon Scattering between Kramers Partners at K and K′: test program

```python
"""Result under test: a phonon cannot, to first order, scatter a state psi into
its Kramers partner T psi (T = time reversal, T^2 = -1).  For final wavevector
k' the coupling grows linearly with the mismatch p = k + k' from the partner -k.
Model: honeycomb lattice, sublattices A (conduction) and B (valence), hopping HOP,
spin-orbit hopping i*soc*(d1 x d2).sigma between B sites through an A site.
g = matrix element of dH/du for one displaced atom (eV/angstrom);
D = sqrt(2 sum |g|^2) over both atoms and three directions; D = D1*p near K.
Rates: parabolic mass m, areal density rho, one phonon energy, occupation N.
Lattice work is in eV and angstrom, rates are in SI units."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

A_LAT, HOP, HALF_GAP, SOC, BETA = 3.3, 1.3, 0.9, 0.05, 3.0
A1 = A_LAT * np.array([1.0, 0.0, 0.0])
A2 = A_LAT * np.array([0.5, np.sqrt(3) / 2, 0.0])
DELTA = [(A1 + A2) / 3, (A2 - 2 * A1) / 3, (A1 - 2 * A2) / 3]
BOND = A_LAT / np.sqrt(3)
K = np.array([4 * np.pi / (3 * A_LAT), 0.0, 0.0])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
ZHAT = np.array([0.0, 0.0, 1.0])


def dot_sigma(v):
    return np.tensordot(v, PAULI, axes=1)


def hamiltonian(size, shift, soc=SOC, rashba=0.0, exchange=0.0):
    """Periodic size x size crystal whose atoms are displaced by shift."""
    n = 2 * size * size
    bonds = [[] for _ in range(n)]
    for n1 in range(size):
        for n2 in range(size):
            i = 2 * (n1 * size + n2)
            for (m1, m2), delta in zip(((0, 0), (-1, 0), (0, -1)), DELTA):
                j = 2 * (((n1 + m1) % size) * size + (n2 + m2) % size) + 1
                d = delta + shift[j] - shift[i]
                bonds[i].append((j, d))
                bonds[j].append((i, -d))
    h = np.zeros((n, 2, n, 2), dtype=complex)
    for j in range(n):
        onsite = HALF_GAP if j % 2 == 0 else -HALF_GAP
        h[j, :, j, :] += onsite * np.eye(2) + exchange * PAULI[0]
        for mid, d1 in bonds[j]:
            len1 = np.linalg.norm(d1)
            u1 = d1 / len1
            h[mid, :, j, :] += HOP * np.exp(-BETA * (len1 / BOND - 1)) * np.eye(2)
            h[mid, :, j, :] += 1j * rashba * dot_sigma(np.cross(ZHAT, u1))
            if j % 2 == 1:
                for i, d2 in bonds[mid]:
                    if i != j:
                        u2 = d2 / np.linalg.norm(d2)
                        h[i, :, j, :] += 1j * soc * dot_sigma(np.cross(u1, u2))
    return h.reshape(2 * n, 2 * n)


SIZE = 5
CENTRE = 2 * SIZE + 2
POS = np.array([n1 * A1 + n2 * A2 + s * DELTA[0]
                for n1 in range(SIZE) for n2 in range(SIZE) for s in (0, 1)])


def make_model(**kw):
    """Undistorted Hamiltonian and the six dH/du of the central cell."""
    zero = np.zeros((2 * SIZE * SIZE, 3))
    derivs = []
    for s in (0, 1):
        for axis in range(3):
            step = zero.copy()
            step[2 * CENTRE + s, axis] = 1e-3
            derivs.append((hamiltonian(SIZE, step, **kw)
                           - hamiltonian(SIZE, -step, **kw)) / 2e-3)
    return hamiltonian(SIZE, zero, **kw), derivs


def bloch(model, k, band=1):
    """Energy and real-space Bloch vector; band 1 is the upper valence band."""
    phase = np.repeat(np.exp(1j * POS @ k), 2)
    u = phase[:, None] * np.tile(np.eye(4), (SIZE * SIZE, 1))
    rows = slice(4 * CENTRE, 4 * CENTRE + 4)
    e, c = np.linalg.eigh(u[rows].conj().T @ model[0][rows] @ u)
    return e[band], u @ c[:, band]


def elements(model, bra, ket):
    return np.array([bra.conj() @ (d @ ket) for d in model[1]])


def strength(model, k_final, k_start, final_band=1):
    g = elements(model, bloch(model, k_final, final_band)[1],
                 bloch(model, k_start)[1])
    return np.sqrt(2 * np.sum(abs(g) ** 2))


def reverse(psi):
    """Time reversal i*sigma_y*(complex conjugation)."""
    return (psi.conj().reshape(-1, 2) @ (1j * PAULI[1]).T).reshape(-1)


plain = make_model()
gated = make_model(rashba=0.005)
magnetic = make_model(exchange=0.010)
negative = make_model(soc=-SOC)

# Exact partners, away from K as well as at K, and two controls
off = np.array([0.06, 0.03, 0.0])
partner = [strength(mod, -(K + x), K + x)
           for mod in (plain, gated) for x in (0 * off, off)]
assert max(partner) < 1e-9
broken = strength(magnetic, -(K + off), K + off)
same_spin = strength(plain, -(K + off), K + off, final_band=0)
assert broken > 1e-3 and same_spin > 0.1

# Exchange of the two wavevectors reverses the sign of the amplitude
ka, kb = K + off, K + np.array([-0.02, 0.05, 0.0])
pa, pb = bloch(gated, ka)[1], bloch(gated, kb)[1]
g_ab = elements(gated, reverse(pa), pb)
g_ba = elements(gated, reverse(pb), pa)
assert np.max(abs(g_ab)) > 1e-4
assert np.max(abs(g_ab + g_ba)) < 1e-9

# Linear law, its isotropy and its coefficient


def around_k(model, p, angle=0.0):
    half = 0.5 * p * np.array([np.cos(angle), np.sin(angle), 0.0])
    return strength(model, -(K - half), K + half)


slopes = [around_k(plain, 0.002, t) / 0.002 for t in (0.0, 0.4, 1.1, 2.0)]
D1 = float(np.mean(slopes))
split = bloch(plain, K, 1)[0] - bloch(plain, K, 0)[0]
assert np.ptp(slopes) < 2e-3 * D1
assert abs(D1 - 9 * SOC) < 2e-3 * D1 and abs(split - 9 * SOC) < 1e-9
assert abs(around_k(plain, 0.004) / around_k(plain, 0.002) - 2) < 2e-3
slope_negative = around_k(negative, 0.002) / 0.002
assert slope_negative < 1e-2 * D1

# A frozen random distortion leaves every level of a finite crystal paired
rng = np.random.default_rng(4)
flat = np.linalg.eigvalsh(hamiltonian(3, np.zeros((18, 3))))
bent = np.linalg.eigvalsh(hamiltonian(3, 0.05 * rng.standard_normal((18, 3))))
pair_gap = np.max(bent[1::2] - bent[0::2])
level_shift = bent[17] - flat[17]
assert pair_gap < 1e-10 and abs(level_shift) > 1e-4

# Second order: absorption of one phonon and emission of another, equal energy


def random_even():
    m = rng.standard_normal((4, 4, 4))
    out = np.kron(m[0] + m[0].T, np.eye(2)).astype(complex)
    for j in range(3):
        out += 1j * np.kron(m[j + 1] - m[j + 1].T, PAULI[j])
    return out


va, vb = random_even(), random_even()
levels = np.repeat([0.0, 1.0, 2.3, 3.7], 2)
psi0 = np.eye(8, dtype=complex)[0]


def two_phonon(w):
    def green(z):
        return np.diag([0, 0] + [1 / (z - e) for e in levels[2:]])
    op = vb @ green(w) @ va + va @ green(-w) @ vb
    return reverse(psi0).conj() @ op @ psi0


assert abs(two_phonon(0.0)) < 1e-12 and abs(two_phonon(1e-3)) > 1e-6
two_ratio = abs(two_phonon(2e-3) / two_phonon(1e-3))
assert abs(two_ratio - 2) < 1e-2

# Transport parameters
Q, HBAR, KB = sc.e, sc.hbar, sc.k
T_LAT, T_HOT, PHONON_EV, CELL_U = 300.0, 1000.0, 0.025, 342.0
h = 0.01
hx = np.array([h, 0.0, 0.0])
e_top = bloch(plain, K)[0]
curv = (2 * e_top - bloch(plain, K + hx)[0] - bloch(plain, K - hx)[0]) / h ** 2
mass = HBAR ** 2 / (curv * Q * 1e-20)
area = A_LAT ** 2 * np.sqrt(3) / 2 * 1e-20
rho = CELL_U * sc.atomic_mass / area
w = PHONON_EV * Q
omega = w / HBAR
N = 1 / np.expm1(w / (KB * T_LAT))
C = mass ** 2 * (D1 * Q) ** 2 / (HBAR ** 4 * rho * omega)


def out_rate(e):
    return C * (N * (2 * e + w) + ((N + 1) * (2 * e - w) if e > w else 0.0))


def momentum_rate(e):
    return C * e * (N + (N + 1 if e > w else 0.0))


def golden_sum(e):
    """Sum over final states with a narrow Gaussian for energy conservation."""
    k = np.sqrt(2 * mass * e) / HBAR
    kp = np.linspace(0, np.sqrt(2 * mass * 0.2 * Q) / HBAR, 4001)[:, None]
    th = 2 * np.pi * np.arange(24)[None, :] / 24
    ep, sig = (HBAR * kp) ** 2 / (2 * mass), 1e-3 * Q
    delta = sum(occ * np.exp(-0.5 * ((ep - e - de) / sig) ** 2)
                for occ, de in ((N, w), (N + 1, -w)))
    delta = delta / (sig * np.sqrt(2 * np.pi))
    p2 = (k + kp * np.cos(th)) ** 2 + (kp * np.sin(th)) ** 2
    cell = kp * (kp[1, 0] - kp[0, 0]) * 2 * np.pi / 24 / (2 * np.pi) ** 2
    wgt = 2 * np.pi / HBAR * HBAR * (D1 * Q) ** 2 * p2 / (2 * rho * omega)
    wgt = wgt * delta * cell
    return wgt.sum(), (wgt * (1 - kp * np.cos(th) / k)).sum()


e_test = 0.060 * Q
sum_out, sum_mom = golden_sum(e_test)
assert abs(sum_out / out_rate(e_test) - 1) < 2e-3
assert abs(sum_mom / momentum_rate(e_test) - 1) < 2e-3


def mean_rate(t):
    return C * (2 * KB * t + w) * (N + (N + 1) * np.exp(-w / (KB * t)))


def thermal_quad(fun, t):
    x0 = w / (KB * t)
    def f(x):
        return fun(x * KB * t) * np.exp(-x)
    return quad(f, 0, x0)[0] + quad(f, x0, x0 + 50)[0]


for t in (T_LAT, T_HOT):
    assert abs(thermal_quad(out_rate, t) / mean_rate(t) - 1) < 1e-5
x = w / (KB * T_LAT)
drift_loss = C * KB * T_LAT * N * (x * x + 2 * x + 4)
loss_quad = thermal_quad(lambda e: e * momentum_rate(e), T_LAT) / (KB * T_LAT)
assert abs(loss_quad / drift_loss - 1) < 1e-5
mu_limit = Q / (mass * drift_loss) * 1e4

# Comparison with a coupling that does not vanish at the partner
D0 = 1e8
p_rms = np.sqrt(2 * mass * (2 * KB * T_LAT + w)) / HBAR * 1e-10
d_eff = D1 * p_rms * 1e8
free_rate = mass * (D0 * 100 * Q) ** 2 / (2 * HBAR ** 2 * rho * omega) * 2 * N
assert abs(mean_rate(T_LAT) / free_rate / (d_eff / D0) ** 2 - 1) < 1e-9

# Full lattice coupling against the linear law, averaged over both directions


def lattice_mean(model, k, kp, n=12):
    ang = 2 * np.pi * (np.arange(n) + 0.5) / n
    ring = np.array([np.cos(ang), np.sin(ang), 0 * ang]).T
    return np.mean([strength(model, -K + kp * b, K + k * a) ** 2
                    for a in ring for b in ring])


small = lattice_mean(plain, 0.010, 0.012) / (D1 ** 2 * (0.010 ** 2 + 0.012 ** 2))
assert abs(small - 1) < 1e-2


def wave(e):
    return np.sqrt(2 * mass * e) / HBAR * 1e-10


def full_ratio(t):
    k, kp = wave(KB * t), wave(KB * t + w)
    return lattice_mean(plain, k, kp) / (D1 ** 2 * (k * k + kp * kp))


kc, kcp = wave(KB * T_LAT), wave(KB * T_LAT + w)
gate_ratio = lattice_mean(gated, kc, kcp) / lattice_mean(plain, kc, kcp)
k_hot = np.array([wave(KB * T_HOT), 0.0, 0.0])
e_plus = e_top - bloch(plain, K + k_hot)[0]
e_minus = e_top - bloch(plain, K - k_hot)[0]
warping = abs(e_plus - e_minus) / (0.5 * (e_plus + e_minus))

MOBILITY, TAU_E, DENSITY = 100.0, 1e-12, 1e12
collision = Q / (mass * MOBILITY * 1e-4)
field = np.sqrt(KB * (T_HOT - T_LAT) / (Q * MOBILITY * 1e-4 * TAU_E))
fill = np.expm1(DENSITY * 1e4 * np.pi * HBAR ** 2 / (mass * KB * T_LAT))
gap = bloch(plain, K, 2)[0] - e_top
hv = np.sqrt(3) / 2 * A_LAT * HOP
tunnel = np.pi * gap ** 2 / (4 * hv * field * 1e-10)

print(f"Lattice constant: {A_LAT / 10:.2f} nm")
print(f"Hopping, half site offset: {HOP:.2f}, {HALF_GAP:.2f} eV")
print(f"Spin-orbit hopping: {SOC:.3f} eV; hopping decay: {BETA:.1f}")
print(f"Band gap at K: {gap:.3f} eV")
print(f"Valence spin splitting at K: {split:.3f} eV")
print(f"Hole mass: {mass / sc.m_e:.3f} free-electron masses")
print(f"Offset of test pair from K: {off[0]:.2f}, {off[1]:.2f} 1/angstrom")
print(f"Largest D, exact partners: {max(partner):.1e} eV/angstrom")
print(f"D, same pair, 10 meV exchange: {broken:.4f} eV/angstrom")
print(f"D, same k pair, spin conserved: {same_spin:.3f} eV/angstrom")
for p in (0.01, 0.02, 0.04):
    print(f"D at mismatch {p:.2f} 1/angstrom: {around_k(plain, p):.5f} eV/angstrom")
print(f"Linear coefficient D1: {D1:.4f} eV")
print(f"D1 with reversed spin-orbit sign: {slope_negative:.1e} eV")
print(f"Distorted crystal, largest pair gap: {pair_gap:.1e} eV")
print(f"Distorted crystal, valence-top shift: {level_shift * 1e3:.2f} meV")
print(f"Two-phonon amplitude, energy doubled: ratio {two_ratio:.4f}")
print(f"Cell mass: {CELL_U:.0f} u; areal density: {rho * 0.1:.3e} g/cm2")
print(f"Phonon energy: {PHONON_EV * 1e3:.0f} meV; occupation: {N:.3f}")
print(f"Lattice, hot-carrier temperature: {T_LAT:.0f}, {T_HOT:.0f} K")
print(f"Out-rate at 60 meV, formula: {out_rate(e_test):.4e} 1/s")
print(f"Out-rate at 60 meV, state sum: {sum_out:.4e} 1/s")
print(f"Momentum loss at 60 meV, formula: {momentum_rate(e_test):.4e} 1/s")
print(f"Momentum loss at 60 meV, state sum: {sum_mom:.4e} 1/s")
print(f"Rms mismatch at 300 K: {p_rms:.4f} 1/angstrom")
print(f"Effective coupling at 300 K: {d_eff:.3e} eV/cm")
print(f"Mean rate at 300 K: {mean_rate(T_LAT):.3e} 1/s")
print(f"Mean time at 300 K: {1e9 / mean_rate(T_LAT):.3f} ns")
print(f"Mean rate, 1000 K carriers: {mean_rate(T_HOT):.3e} 1/s")
print(f"Mean time, 1000 K carriers: {1e9 / mean_rate(T_HOT):.3f} ns")
print(f"Drift momentum-loss rate, 300 K: {drift_loss:.3e} 1/s")
print(f"Drifted-Maxwellian mobility estimate, this channel: {mu_limit:.3e} cm2/Vs")
print(f"Unprotected coupling, input: {D0:.1e} eV/cm")
print(f"Unprotected rate at 300 K: {free_rate:.3e} 1/s")
print(f"Protected/unprotected rate: {mean_rate(T_LAT) / free_rate:.3e}")
print(f"Full/linear squared coupling, E=kT, 300 K: {full_ratio(T_LAT):.3f}")
print(f"Full/linear squared coupling, E=kT, 1000 K: {full_ratio(T_HOT):.3f}")
print(f"Squared coupling, 5 meV Rashba/none: {gate_ratio:.3f}")
print(f"Trigonal energy spread at hot k: {100 * warping:.1f} %")
print(f"Hole density: {DENSITY:.1e} 1/cm2")
print(f"Band-edge occupation at 300 K: {fill / (1 + fill):.3f}")
print(f"Hot fraction beyond splitting, single parabolic band: {np.exp(-split * Q / (KB * T_HOT)):.2e}")
print(f"Channel mobility, input: {MOBILITY:.0f} cm2/Vs")
print(f"Total collision rate from mobility: {collision:.3e} 1/s")
print(f"Collision broadening: {HBAR * collision / Q * 1e3:.1f} meV")
print(f"Energy relaxation time, input: {TAU_E * 1e12:.1f} ps")
print(f"Field for 1000 K carriers: {field * 1e-8:.4f} MV/cm")
print(f"Interband tunnelling exponent: {tunnel:.0f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Lattice constant: 0.33 nm
Hopping, half site offset: 1.30, 0.90 eV
Spin-orbit hopping: 0.050 eV; hopping decay: 3.0
Band gap at K: 1.575 eV
Valence spin splitting at K: 0.450 eV
Hole mass: 0.407 free-electron masses
Offset of test pair from K: 0.06, 0.03 1/angstrom
Largest D, exact partners: 1.5e-15 eV/angstrom
D, same pair, 10 meV exchange: 0.1033 eV/angstrom
D, same k pair, spin conserved: 2.328 eV/angstrom
D at mismatch 0.01 1/angstrom: 0.00450 eV/angstrom
D at mismatch 0.02 1/angstrom: 0.00899 eV/angstrom
D at mismatch 0.04 1/angstrom: 0.01795 eV/angstrom
Linear coefficient D1: 0.4500 eV
D1 with reversed spin-orbit sign: 2.9e-07 eV
Distorted crystal, largest pair gap: 4.0e-15 eV
Distorted crystal, valence-top shift: -10.07 meV
Two-phonon amplitude, energy doubled: ratio 2.0000
Cell mass: 342 u; areal density: 6.022e-07 g/cm2
Phonon energy: 25 meV; occupation: 0.613
Lattice, hot-carrier temperature: 300, 1000 K
Out-rate at 60 meV, formula: 9.7829e+08 1/s
Out-rate at 60 meV, state sum: 9.7829e+08 1/s
Momentum loss at 60 meV, formula: 5.3963e+08 1/s
Momentum loss at 60 meV, state sum: 5.3963e+08 1/s
Rms mismatch at 300 K: 0.0905 1/angstrom
Effective coupling at 300 K: 4.071e+06 eV/cm
Mean rate at 300 K: 3.801e+08 1/s
Mean time at 300 K: 2.631 ns
Mean rate, 1000 K carriers: 1.451e+09 1/s
Mean time, 1000 K carriers: 0.689 ns
Drift momentum-loss rate, 300 K: 4.400e+08 1/s
Drifted-Maxwellian mobility estimate, this channel: 9.832e+06 cm2/Vs
Unprotected coupling, input: 1.0e+08 eV/cm
Unprotected rate at 300 K: 2.293e+11 1/s
Protected/unprotected rate: 1.658e-03
Full/linear squared coupling, E=kT, 300 K: 0.948
Full/linear squared coupling, E=kT, 1000 K: 0.880
Squared coupling, 5 meV Rashba/none: 1.097
Trigonal energy spread at hot k: 15.9 %
Hole density: 1.0e+12 1/cm2
Band-edge occupation at 300 K: 0.204
Hot fraction beyond splitting, single parabolic band: 5.40e-03
Channel mobility, input: 100 cm2/Vs
Total collision rate from mobility: 4.326e+13 1/s
Collision broadening: 28.5 meV
Energy relaxation time, input: 1.0 ps
Field for 1000 K carriers: 0.0246 MV/cm
Interband tunnelling exponent: 2135
ALL CHECKS PASSED
```
